# Schwinger-model vector mass from staggered fermions, spins and exact diagonalization

## Result

The massless Schwinger model is electrodynamics in one space dimension with one massless Dirac fermion of charge $e$. Put it on a ring of length $L=Na$ with $N$ staggered sites, $N$ even, and zero background field. The gap to the lowest state at rest that is odd under charge conjugation, called the vector state, obeys

$$
M(a)\to \frac{e}{\sqrt\pi}=0.5642\,e\qquad (a\to0,\ L\ \text{fixed}).
$$

No extrapolation in $L$ is needed, because the continuum value is the same on every ring. The continuum value is derived below; that the lattice reaches it is shown numerically. Units are $\hbar=c=1$, so $e$ is an energy. With constants restored, $e^2$ is an energy per length and $Mc^2=e\sqrt{\hbar c/\pi}$.

The Hamiltonian is

$$
H=-\frac{i}{2a}\sum_n\left(\phi_n^\dagger U_n\phi_{n+1}-\text{h.c.}\right)+m\sum_n(-1)^n\phi_n^\dagger\phi_n+\frac{e^2a}{2}\sum_nL_n^2 .
$$

Here $L_n$ is the integer electric field on the link from $n$ to $n+1$, in units of $e$, and $[L_n,U_n]=U_n$, so $U_n$ raises $L_n$ by one. Site $N$ is site 0. With $n_n=\phi_n^\dagger\phi_n$, physical states satisfy Gauss's law,

$$
L_n-L_{n-1}=q_n,\qquad q_n=n_n-\frac{1-(-1)^n}{2}.
$$

The term $\phi_n^\dagger U_n\phi_{n+1}$ raises $q_n$ and $L_n$ by one and lowers $q_{n+1}$ by one. Both sides of Gauss's law therefore change equally at $n$ and at $n+1$, and $H$ preserves it. Summing it around the ring gives $\sum_n q_n=0$, hence $N/2$ fermions.

## Two sites by hand

For $N=2$ there is one fermion and there are two links.

- If site 1 is filled, both charges vanish and $L_0=L_1=\ell$. The energy is $e^2a\,\ell^2-m$.
- If site 0 is filled, $q_0=1$ and $q_1=-1$, so $L_1=\ell$ and $L_0=\ell+1$. The energy is $\frac{e^2a}{2}[\ell^2+(\ell+1)^2]+m=e^2a(\ell+\tfrac12)^2+\frac{e^2a}{4}+m$.

Label the first set by $j=2\ell$ and the second by $j=2\ell+1$. Both energies contain $e^2aj^2/4$. Their offsets, $-m$ and $e^2a/4+m$, agree when

$$
m=-\frac{e^2a}{8},
$$

and the common offset is then $e^2a/8$. The lattice mass that treats the two sites alike is thus not zero.

Each of the two hopping terms takes $j$ to $j+1$ with amplitude $-i/2a$. Replacing $|j\rangle$ by $(-i)^j|j\rangle$ makes this amplitude $+1/2a$. In the representation $\psi(\vartheta)=\sum_jc_je^{ij\vartheta}$ the two hopping directions add to $\cos\vartheta/a$, and

$$
H=-\frac{e^2a}{4}\frac{d^2}{d\vartheta^2}+\frac{\cos\vartheta}{a}+\frac{e^2a}{8}.
$$

With $\vartheta=2z$, the first two terms become $\frac{e^2a}{16}\left[-\frac{d^2}{dz^2}+2q\cos2z\right]$ with $q=8/(ea)^2$. This is Mathieu's operator with period $\pi$ in $z$. In the usual notation for its characteristic values, the gap is $\frac{e^2a}{16}[b_2(q)-a_0(q)]$, which is $0.6386\,e$ at $ea=1$. Diagonalizing the two-site matrix gives the same value.

A small-$a$ estimate shows what is happening. Near $\vartheta=\pi+\delta$ the potential is $(-1+\delta^2/2-\delta^4/24)/a$. The kinetic term corresponds to an inverse inertia $e^2a/2$ and the stiffness is $1/a$, so $\omega^2=e^2/2$. For an oscillator, $\langle\delta^4\rangle$ is $3s^2$ in the ground state and $15s^2$ in the first excited state, where $s=\langle\delta^2\rangle_0=a\omega/2$. The quartic term therefore changes the gap by $-12s^2/(24a)=-a\omega^2/8=-e^2a/16$, giving

$$
M_{N=2}\simeq\frac{e}{\sqrt2}-\frac{e^2a}{16}.
$$

At $ea=1$ this is $0.6446\,e$, close to the value above. Its limit $e/\sqrt2$ is not $e/\sqrt\pi$: at fixed $N$, sending $a$ to zero shrinks the ring instead of refining it. The number of sites must grow as $a$ falls.

## Why the sites describe one Dirac fermion

Without the gauge field, $i\dot\phi_n=[\phi_n,H]$ gives

$$
i\dot\phi_n=-\frac{i}{2a}(\phi_{n+1}-\phi_{n-1})+m(-1)^n\phi_n .
$$

Let $\phi_n=\sqrt{2a}\,\psi_u$ on even sites and $\sqrt{2a}\,\psi_l$ on odd sites. For smooth fields,

$$
i\dot\psi_u=-i\partial_x\psi_l+m\psi_u,\qquad i\dot\psi_l=-i\partial_x\psi_u-m\psi_l .
$$

This is the Dirac equation with $\alpha=\sigma_x$ and $\beta=\sigma_z$. The plane-wave energies obey $E^2=m^2+\sin^2(ka)/a^2$. The unit cell has length $2a$, so $|k|\le\pi/2a$, and for $m=0$ the energy vanishes only at $k=0$. There is one Dirac fermion and no second copy.

## Mapping to spins

First remove the factors $-i$ by writing $\phi_n=i^n\chi_n$. For $n<N-1$, $\phi_n^\dagger\phi_{n+1}=i\chi_n^\dagger\chi_{n+1}$, so the hopping amplitude becomes $(-i)(i)/2a=1/2a$. On the closing bond, $\phi_{N-1}^\dagger\phi_0=(-i)^{N-1}\chi_{N-1}^\dagger\chi_0$, and the factor multiplying $1/2a$ is $(-i)^N=(-1)^{N/2}$.

The Jordan-Wigner map, with $\sigma^z=+1$ on a filled site, is

$$
\chi_n=\prod_{k<n}(-\sigma_k^z)\,\sigma_n^- .
$$

In $\chi_n^\dagger\chi_{n+1}$ the factors with $k<n$ cancel, leaving $\sigma_n^+(-\sigma_n^z)\sigma_{n+1}^-$. Site $n$ must be empty for $\sigma_n^+$ to act, so $-\sigma_n^z=1$ and the result is $\sigma_n^+\sigma_{n+1}^-$. On the closing bond the string remains. After $\sigma_0^-$ has acted, it counts the other $N/2-1$ fermions and gives $(-1)^{N/2-1}$.

The total closing factor is $(-1)^{N/2}(-1)^{N/2-1}=-1$ for every even $N$. Conjugation by $(-1)^{L_{N-1}}$ changes the sign of $U_{N-1}$ and removes it. This works because the link is dynamical; for free fermions on a ring, the sign would alter the spectrum.

## Eliminating the links

Let $\ell=L_{N-1}$. Repeated use of Gauss's law gives

$$
L_n=\ell+\sum_{k=0}^nq_k,\qquad q_k=\frac{\sigma_k^z+(-1)^k}{2}.
$$

Let $R|\ell\rangle=|\ell+1\rangle$. Then

$$
\begin{aligned}
H={}&\frac1{2a}\left[\sum_{n=0}^{N-2}\sigma_n^+\sigma_{n+1}^-+\sigma_{N-1}^+\sigma_0^-R+\text{h.c.}\right]\\
&+\frac m2\sum_n(-1)^n\sigma_n^z+\frac{e^2a}{2}\sum_n\left(\ell+\sum_{k\le n}q_k\right)^2 .
\end{aligned}
$$

The closing hop raises $\ell$ and lowers $q_0$, so the fields on links $0$ to $N-2$ stay unchanged, as they should. The squared sums are the long-range Coulomb interaction between spins.

Gauss's law leaves one integer, the field circulating around the ring. On an open chain with zero field entering at the left end, even this integer is absent, but the ends then affect the levels. The ring is used here because it has a state at rest.

For four sites with $|L_n|\le1$, the original Hamiltonian with all links and phases was projected onto Gauss's law. Its 13 physical levels agree with those of the spin form to about $10^{-15}e$.

## The mass shift for any number of sites

Allow a background field $b$, so that the electric term contains $(L_n+b)^2$, and define $\tilde L_n=L_n+b-(-1)^n/4$. The subtraction changes $L_n-L_{n-1}$ by $-(-1)^n/2$, leaving

$$
\tilde L_n-\tilde L_{n-1}=n_n-\frac12 .
$$

This has the same form on every site. Squaring gives

$$
\sum_n(L_n+b)^2=\sum_n\tilde L_n^2+\frac12\sum_n(-1)^n\tilde L_n+\frac N{16}.
$$

On the ring, $\sum_n(-1)^n(\tilde L_n-\tilde L_{n-1})=2\sum_n(-1)^n\tilde L_n$, since $-(-1)^n=(-1)^{n-1}$. The left side equals $\sum_n(-1)^nn_n$, because the constant $-1/2$ cancels between even and odd sites. Hence

$$
\frac{e^2a}{2}\sum_n(L_n+b)^2=\frac{e^2a}{2}\sum_n\tilde L_n^2+\frac{e^2a}{8}\sum_n(-1)^nn_n+\text{const}.
$$

The electric term contains a mass $e^2a/8$, and $m=-e^2a/8$ cancels it, as for two sites.

For $b=0$, $\tilde L_n$ lies in $\mathbb Z-\frac14$ on even links and $\mathbb Z+\frac14$ on odd links. For $b=\frac12$ these sets are exchanged. A one-site translation thus maps one theory onto the other, and their spectra agree at the shifted mass. For $N=8$ and $ea=0.5$, the four lowest levels agree to $10^{-13}e$. At $m=0$ the largest difference is $0.118\,e$.

## Selecting the vector state

Charge conjugation acts as $n_n\to1-n_{n+1}$ and $L_n\to-L_{n+1}$. It turns each hop into the reverse hop on the neighbouring bond, with the same amplitude, and preserves the electric and mass terms. Applied twice, it is a translation by two sites, which is one unit cell. A state with eigenvalue $-1$ therefore has translation eigenvalue $(-1)^2=1$ and is at rest. For $N=12$ and $eL=4$, the ground state has eigenvalue $+1$ and the first excited state $-1$.

## Where $e/\sqrt\pi$ comes from

In the continuum the electric field is $E=eL_n$. It changes the momentum of a fermion at the rate $\dot p=eE$. Momentum states have density $1/2\pi$ per unit length, so the filled sea gains right-movers and loses left-movers at equal rates:

$$
(\partial_t+\partial_x)\rho_R=\frac{eE}{2\pi},\qquad(\partial_t-\partial_x)\rho_L=-\frac{eE}{2\pi}.
$$

With $\rho=\rho_R+\rho_L$ and $j=\rho_R-\rho_L$, subtraction gives $\partial_tj+\partial_x\rho=eE/\pi$. Maxwell's equations are $\partial_xE=e\rho$ and $\partial_tE=-ej$. Therefore

$$
\partial_t^2E=-e\,\partial_tj=-\frac{e^2}{\pi}E+e\,\partial_x\rho=-\frac{e^2}{\pi}E+\partial_x^2E .
$$

This linear equation gives quanta of energy $\omega_k=\sqrt{k^2+e^2/\pi}$, with $k$ a multiple of $2\pi/L$. The uniform mode has energy $e/\sqrt\pi$ for every $L$. A fermion mass would let right- and left-movers mix and invalidate the equation for $j$.

The lattice version of the uniform mode also yields its error. Let $\theta$ be the flux phase around the ring, measured from the point where the filled sea is symmetric. The sea occupies $N/2$ neighbouring levels $\cos\kappa/a$, centred at $\kappa=\pi+\theta/N$ with spacing $2\pi/N$. The geometric sum is

$$
E_{\rm sea}=-\frac{\cos(\theta/N)}{a\sin(\pi/N)} .
$$

A uniform field $p$, conjugate to $\theta$, costs $e^2Lp^2/2$. Multiplying the inverse inertia $e^2L$ by the curvature $1/[aN^2\sin(\pi/N)]$ gives $\omega^2=e^2/[N\sin(\pi/N)]$. This is $e^2/2$ for two sites and tends to $e^2/\pi$. The quartic term acts as before: it lowers the gap by $\omega\langle\theta^2\rangle/(4N^2)$ with $\langle\theta^2\rangle=e^2L/(2\omega)$, so

$$
M\simeq\frac{e}{\sqrt{N\sin(\pi/N)}}-\frac{e^2L}{8N^2}.
$$

Since $1/N^2=a^2/L^2$, this estimate differs from $e/\sqrt\pi$ by a term of order $a^2$ at fixed $L$. It neglects the coupling to non-uniform fields, so it does not fix the full coefficient of $a^2$. That the complete gap also approaches its limit as $a^2$ is supported by the numbers below.

## The algorithm and its numbers

1. List all spin states with $N/2$ filled sites and all $\ell$ for which every $|L_n|\le\Lambda$.
2. Build the sparse matrix with $m=-e^2a/8$.
3. Find the lowest levels by the Lanczos method and check the charge-conjugation eigenvalue (done here for $N=12$, $eL=4$ only).
4. Repeat for larger $N$ at fixed $eL$, and extrapolate in $a^2$.

Here $\Lambda=3$. Raising it to 4 changes the gap by about $10^{-14}e$ for $N=12$, $eL=4$. The limiting cost is the basis, which grows from 397 states at $N=8$ to 63757 at $N=16$.

Gaps in units of $e$:

| $N$ | $eL=4$, shifted | $eL=4$, $m=0$ | $eL=8$, shifted |
|---|---|---|---|
| 8 | 0.56380 | 0.65943 | 0.56468 |
| 12 | 0.56392 | 0.62716 | 0.56154 |
| 14 | 0.56398 | 0.61805 | 0.56179 |
| 16 | 0.56402 | 0.61124 | 0.56213 |

At $N=16$, $eL=4$, the uniform-mode estimate is $0.56601-4/(8\cdot256)=0.56405$, against the computed $0.56402$. For $eL=8$ it is $0.56601-0.00391=0.56210$, against $0.56213$. This last agreement is closer than the estimate warrants: at $N=14$ the same formula gives $0.56146$, against $0.56179$. Expanding the sine gives an error of about $(0.464-eL/8)e/N^2$ relative to the continuum. The two contributions nearly cancel at $eL=4$, which accounts for the small error there. The neglected coupling enters at the same order: at $eL=8$ a fit in $1/N^2$ and $1/N^4$ to the three finest rings gives a leading coefficient of about $-0.7\,e$, where this formula gives $-0.54\,e$. At $eL=8$, $N=8$ the spacing is $ea=1$ and the estimate, $0.556\,e$, misses the computed gap. The gaps in that column first fall and then rise, so the coarsest rings cannot be used with a pure $a^2$ law.

For $N=14$ and $16$, eliminating the $a^2$ term at $eL=8$ gives

$$
M=\frac{256(0.562129)-196(0.561786)}{60}\,e=0.5632\,e .
$$

Including $N=12$ and an $a^4$ term gives $0.5643\,e$. The change of $0.001\,e$ indicates the extrapolation uncertainty. At $eL=4$ the same two fits both give $0.5642\,e$. The two lengths agree with each other and with $e/\sqrt\pi$ within these changes.

With $m=0$ the gap at $N=16$, $eL=4$ is still $0.047\,e$ too high. A cubic polynomial in $a$ through the four finest rings nevertheless gives $0.5641\,e$: the induced mass vanishes with $a$, so the limit is unchanged but the approach is slower.

The next level at $eL=8$ checks the motion of the particle. It extrapolates to $0.9673\,e$, while $\sqrt{1/\pi+(2\pi/8)^2}\,e=0.9670\,e$. The remaining values are in the numerical output.

## Computed results

```
Units: hbar = c = 1; energies in e, lengths in 1/e
Target 1/sqrt(pi) = 0.564190 e
Four-site physical states (cut 1) = 13
Largest level difference, gauge vs spin = 1.2e-15 e
Two-site gap at a = 1/e: matrix = 0.63858547 e
Two-site gap at a = 1/e: Mathieu = 0.63858547 e
Sea energy, N=16, a=0.25/e, flux 0.7 rad: sum = -20.48370439 e
Sea energy, same case: formula = -20.48370439 e
Harmonic zero-mode frequency, N=16 = 0.566007 e
Background 0 vs 1/2, N=8, a=0.5/e, shifted: 5.9e-14 e
Background 0 vs 1/2, same, zero mass: 0.11791 e
Field cutoff in production = 3
Gap change, cutoff 3 to 4 (N=12, L=4/e) = 2.8e-14 e
Charge conjugation, ground state = +1.000000
Charge conjugation, first excited = -1.000000
L = 4/e: N, states, a (1/e), gap shifted (e), gap zero mass (e)
   8     397  0.50000  0.563796  0.659431
  10    1378  0.40000  0.563844  0.639995
  12    4882  0.33333  0.563917  0.627162
  14   17548  0.28571  0.563976  0.618047
  16   63757  0.25000  0.564020  0.611238
L = 8/e: N, a (1/e), gap shifted (e), moving level (e)
   8  1.00000  0.564682  0.892039
  10  0.80000  0.561871  0.915164
  12  0.66667  0.561539  0.929737
  14  0.57143  0.561786  0.939138
  16  0.50000  0.562129  0.945455
Limit L=4/e, shifted, 2 points in a^2 = 0.564162 e
Limit L=4/e, shifted, 3 points in a^2 = 0.564192 e
Limit L=8/e, shifted, 2 points in a^2 = 0.563250 e
Limit L=8/e, shifted, 3 points in a^2 = 0.564253 e
Limit L=4/e, zero mass, 3 points in a = 0.564200 e
Limit L=4/e, zero mass, 4 points in a = 0.564094 e
Relative error, L=4/e shifted = +0.0005 %
Relative error, L=8/e shifted = +0.0112 %
Relative error, L=4/e zero mass = -0.0169 %
Moving level L=8/e: limit = 0.967273 e
Moving level L=8/e: continuum = 0.967037 e
```
